**Spurious Dirac levels and kinetic balance in hydrogen-like Cd**

The program examines the radial Dirac equation for a point nucleus with Z = 48, where P and Q are the large and small components, κ labels the symmetry and b = d/dr + κ/r. It asserts that equal spaces for P and Q give the same low positive-branch levels for κ and −κ, for |κ| = 1 and 2, and that no level enters the gap |E| < γmc²/|κ|, with γ = √(κ² − Z²α²). For κ = +1 the output shows a spurious level at −32.373 keV, the 1s1/2 energy, below the true 2p1/2 level at −8.158 keV. Adding the single function bf of the spurious state, f being its large component, to the small space removes the level, and so does a kinetically balanced small space. The balanced 2p1/2 and 3p1/2 levels are asserted to agree with the Dirac formula within relative tolerances of 1e-4 and 3e-4. The program also asserts that the kinetic term of the balanced 2p1/2 state lies between its two derived bounds, and that the spurious level persists when c is made 20 times larger. On a common central-difference grid the spurious state alternates in sign from point to point, and it also appears in a screened potential; a staggered grid removes it in both cases.

## Numerical check

```python
# Result under test: in a radial Dirac solver with equal spaces for the large
# component P and small component Q, a point-Coulomb problem has the same matrix
# spectrum for kappa and -kappa, so kappa=+1 shows a spurious 1s level.
# A small space holding b f = (d/dr + kappa/r) f for every large f removes it.
# Symbols: za = Z*alpha, hc = hbar*c (keV pm), mc2 = rest energy (keV),
# a = Bohr radius / Z (pm); level energies are E - mc2 in keV.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.special import gamma as gamma_fn

Z = 48
hc = sc.hbar * sc.c / sc.e * 1e9
mc2 = sc.m_e * sc.c**2 / sc.e / 1e3
za = Z * sc.fine_structure
a = hc / (mc2 * za)
g1 = np.sqrt(1 - za**2)


def dirac_level(radial_number, kappa):
    g = np.sqrt(kappa**2 - za**2)
    return mc2 * (1 / np.sqrt(1 + (za / (radial_number + g))**2) - 1)


e1s, e2p, e3p = dirac_level(0, -1), dirac_level(1, 1), dirac_level(2, 1)

# ---- one common function r^g1 exp(-r/a), matrix elements by quadrature ----
def integral(fun):
    return quad(fun, 0, 60, limit=300, epsabs=1e-11, epsrel=1e-10)[0]


def shape(x):
    return x**g1 * np.exp(-x)


norm = integral(lambda x: shape(x)**2)
inv_r = integral(lambda x: shape(x)**2 / x) / norm / a
deriv = integral(lambda x: shape(x)**2 * (g1 / x - 1)) / norm / a
bf_norm = integral(lambda x: (shape(x) * ((g1 + 1) / x - 1))**2) / norm / a**2
single = {}
for kappa in (-1, 1):
    off = hc * (deriv + kappa * inv_r)
    v = -za * hc * inv_r
    single[kappa] = np.linalg.eigvalsh([[v, off], [off, v - 2 * mc2]])[-1]
    assert abs(single[kappa] - e1s) < 1e-5
single_fraction = (deriv + inv_r)**2 / bf_norm
assert single_fraction < 0.5

# ---- Gaussian primitives r^p exp(-zeta r^2), p = 1, 2, 3 ----
n = 26
zeta = 0.004 * 2.2**np.arange(n) / a**2
power = np.repeat([1, 2, 3], n)
expo = np.tile(zeta, 3)
psum = power[:, None] + power[None, :]
esum = expo[:, None] + expo[None, :]


def gauss_integral(p, s):
    return 0.5 * gamma_fn((p + 1) / 2) * s**(-(p + 1) / 2)


S = gauss_integral(psum, esum)
V = -za * hc * gauss_integral(psum - 1, esum)
zero = np.zeros((n, n))
large_set = np.vstack([zero, np.eye(n), zero])


def b_image(kappa):
    return np.vstack([(2 + kappa) * np.eye(n), zero, np.diag(-2 * zeta)])


def orthonormal(C):
    G = C.T @ S @ C
    d = 1 / np.sqrt(np.diag(G))
    w, U = np.linalg.eigh(G * np.outer(d, d))
    keep = w > 1e-11
    return (C * d) @ U[:, keep] / np.sqrt(w[keep])


def solve(kappa, small_set, c_factor=1.0):
    L, X = orthonormal(large_set), orthonormal(small_set)
    bL = b_image(kappa) @ L[n:2 * n]
    B = c_factor * hc * X.T @ S @ bL
    W = X.T @ V @ X
    H = np.block([[L.T @ V @ L, B.T],
                  [B, W - 2 * mc2 * c_factor**2 * np.eye(X.shape[1])]])
    e, vec = np.linalg.eigh(H)
    nl = L.shape[1]
    return dict(all=e, pos=e[-nl:], vec=vec[:, -nl:], L=L, X=X, bL=bL, W=W, nl=nl)


def large_and_image(sol, k):
    c = sol['vec'][:sol['nl'], k]
    c = c / np.linalg.norm(c)
    return sol['L'] @ c, sol['bL'] @ c


def captured(sol, k):
    bf = large_and_image(sol, k)[1]
    return np.sum((sol['X'].T @ S @ bf)**2) / (bf @ S @ bf)


# Equal spaces: same spectra for both signs of kappa, and an empty central gap
pair_difference = {}
for k in (1, 2):
    plus, minus = solve(k, large_set), solve(-k, large_set)
    pair_difference[k] = np.max(np.abs(plus['pos'][:6] - minus['pos'][:6]))
    assert pair_difference[k] < 1e-3
    gap_edge = mc2 * np.sqrt(k**2 - za**2) / k
    for s in (plus, minus):
        assert np.min(np.abs(s['all'] + mc2)) > gap_edge - 1e-3
        assert np.sum(s['all'] + mc2 > 0) == s['nl']

equal = solve(1, large_set)
balanced = solve(1, b_image(1))
assert abs(equal['pos'][0] / e1s - 1) < 0.02
assert abs(equal['pos'][1] / e2p - 1) < 0.02
assert abs(balanced['pos'][0] / e2p - 1) < 1e-4
assert abs(balanced['pos'][1] / e3p - 1) < 3e-4
fraction_spurious, fraction_true = captured(equal, 0), captured(equal, 1)
assert fraction_spurious < 0.5 and fraction_true > 0.95

# Enlarge the equal small space by one function, b f of the spurious state
missing = large_and_image(equal, 0)[1][:, None]
repaired = solve(1, np.hstack([large_set, missing]))
assert np.all(repaired['pos'][:6] > equal['pos'][:6] - 1e-3)
assert repaired['pos'][0] > 0.5 * (e1s + e2p)

# Nearly nonrelativistic limit: speed of light 20 times larger, same V
equal_nr = solve(1, large_set, 20.0)['pos'][0]
balanced_nr = solve(1, b_image(1), 20.0)['pos'][0]
rydberg_z = 0.5 * mc2 * za**2
assert abs(equal_nr / -rydberg_z - 1) < 0.02
assert abs(balanced_nr / (-rydberg_z / 4) - 1) < 1e-3

# Kinetic term of the balanced 2p1/2 state between its two bounds
f, bf = large_and_image(balanced, 0)
eps = balanced['pos'][0]
w = hc * balanced['X'].T @ S @ bf
A = (eps + 2 * mc2) * np.eye(len(w)) - balanced['W']
k_basis = w @ np.linalg.solve(A, w)
bf2 = bf @ S @ bf
k_lower = hc**2 * bf2**2 / ((eps + 2 * mc2) * bf2 - bf @ V @ bf)
t = np.linspace(np.log(1e-7 * a), np.log(200 * a), 6001)
r = np.exp(t)
bf_r = sum(c * r**p * np.exp(-z * r**2) for c, p, z in zip(bf, power, expo))
k_full = hc**2 * np.sum(r * bf_r**2 / (eps + 2 * mc2 + za * hc / r)) * (t[1] - t[0])
assert abs(f @ V @ f + k_basis - eps) < 1e-6
assert k_lower < k_basis < k_full * (1 + 1e-7)

# ---- finite differences: one common grid, or staggered points for Q ----
ng, h = 500, 0.05 * a
rp = h * np.arange(1, ng + 1)


def coulomb(x):
    return -za * hc / x


def screened(x):
    return coulomb(x) * np.exp(-x / (10 * a))


def grid_solve(kappa, pot, staggered):
    if staggered:
        rq = h * (np.arange(ng + 1) + 0.5)
        B = np.zeros((ng + 1, ng))
        B[:-1] += np.diag((1 / h + kappa / (2 * rq))[:-1])
        B[1:] += np.diag((-1 / h + kappa / (2 * rq))[1:])
    else:
        rq = rp
        B = (np.eye(ng, k=1) - np.eye(ng, k=-1)) / (2 * h) + np.diag(kappa / rp)
    H = np.block([[np.diag(pot(rp)), hc * B.T],
                  [hc * B, np.diag(pot(rq) - 2 * mc2)]])
    e, vec = np.linalg.eigh(H)
    return e[-ng:], vec[:ng, -ng:]


central, central_vec = grid_solve(1, coulomb, False)
stag = grid_solve(1, coulomb, True)[0]
p0 = central_vec[:, 0]
neighbour = p0[:-1] @ p0[1:] / (p0 @ p0)
assert abs(central[0] / e1s - 1) < 0.02
assert neighbour < -0.9
assert abs(stag[0] / e2p - 1) < 0.01
scr_plus = grid_solve(1, screened, False)[0]
scr_minus = grid_solve(-1, screened, False)[0]
scr_stag_p = grid_solve(1, screened, True)[0][0]
scr_stag_s = grid_solve(-1, screened, True)[0][0]
assert np.max(np.abs(scr_plus[:6] - scr_minus[:6])) < 1e-6
assert abs(scr_plus[0] / scr_stag_s - 1) < 0.02
assert scr_stag_p > 0.5 * scr_stag_s

print(f"Nuclear charge number Z (hydrogen-like Cd): {Z}")
print(f"Z*alpha: {za:.6f}   gamma for |kappa|=1: {g1:.6f}")
print(f"hbar*c: {hc:.4f} keV pm   m c^2: {mc2:.4f} keV")
print(f"Length a = Bohr radius/Z: {a:.5f} pm")
print(f"Dirac formula 1s1/2: {e1s:.5f} keV")
print(f"Dirac formula 2p1/2: {e2p:.5f} keV")
print(f"Dirac formula 3p1/2: {e3p:.5f} keV")
print("One common function r^gamma exp(-r/a):")
print(f"  level, kappa=-1: {single[-1]:.5f} keV")
print(f"  level, kappa=+1: {single[1]:.5f} keV")
print(f"  captured fraction of |bf|^2, kappa=+1: {single_fraction:.4f}")
print(f"Gaussians: number {n}, exponent ratio {zeta[1]/zeta[0]:.2f}")
print(f"  smallest, largest exponent times a^2: {zeta[0]*a*a:.4g}, {zeta[-1]*a*a:.4g}")
print("Equal spaces, kappa=+1, lowest three levels (keV):")
print("  " + "  ".join(f"{x:.5f}" for x in equal['pos'][:3]))
for k in (1, 2):
    print(f"  largest +-kappa difference, |kappa|={k}: {pair_difference[k]:.1e} keV")
print(f"  captured fraction, spurious level: {fraction_spurious:.5f}")
print(f"  captured fraction, 2p1/2 level: {fraction_true:.6f}")
print("Equal small space plus one missing function, lowest two (keV):")
print("  " + "  ".join(f"{x:.5f}" for x in repaired['pos'][:2]))
print("Balanced small space, kappa=+1, lowest two levels (keV):")
print("  " + "  ".join(f"{x:.6f}" for x in balanced['pos'][:2]))
print(f"  2p1/2 minus Dirac formula: {1e3*(balanced['pos'][0]-e2p):.4f} eV")
print(f"  3p1/2 minus Dirac formula: {1e3*(balanced['pos'][1]-e3p):.4f} eV")
print("Speed of light 20 times larger, kappa=+1, lowest level:")
print(f"  equal spaces: {equal_nr:.5f} keV   balanced: {balanced_nr:.5f} keV")
print(f"  nonrelativistic 1s: {-rydberg_z:.5f} keV   2p: {-rydberg_z/4:.5f} keV")
print("Kinetic term of balanced 2p1/2 (keV):")
print(f"  lower bound {k_lower:.6f}  basis {k_basis:.6f}  unrestricted {k_full:.6f}")
print(f"Grid: {ng} points, spacing {h:.5f} pm")
print("Central differences, kappa=+1, lowest three levels (keV):")
print("  " + "  ".join(f"{x:.5f}" for x in central[:3]))
print(f"  neighbour correlation of lowest P: {neighbour:.5f}")
print(f"Staggered grid, kappa=+1, lowest level: {stag[0]:.5f} keV")
print(f"Screened potential, screening length {10*a:.4f} pm:")
print(f"  central, kappa=+1 lowest: {scr_plus[0]:.5f} keV")
print(f"  central, kappa=-1 lowest: {scr_minus[0]:.5f} keV")
print(f"  staggered, kappa=+1 lowest: {scr_stag_p:.5f} keV")
print(f"  staggered, kappa=-1 lowest: {scr_stag_s:.5f} keV")
print("all tests passed")
```

Printed output:

```
Nuclear charge number Z (hydrogen-like Cd): 48
Z*alpha: 0.350273   gamma for |kappa|=1: 0.936648
hbar*c: 197.3270 keV pm   m c^2: 510.9990 keV
Length a = Bohr radius/Z: 1.10245 pm
Dirac formula 1s1/2: -32.37297 keV
Dirac formula 2p1/2: -8.15837 keV
Dirac formula 3p1/2: -3.59663 keV
One common function r^gamma exp(-r/a):
  level, kappa=-1: -32.37297 keV
  level, kappa=+1: -32.37297 keV
  captured fraction of |bf|^2, kappa=+1: 0.1889
Gaussians: number 26, exponent ratio 2.20
  smallest, largest exponent times a^2: 0.004, 1.454e+06
Equal spaces, kappa=+1, lowest three levels (keV):
  -32.37296  -8.15836  -3.59678
  largest +-kappa difference, |kappa|=1: 3.5e-11 keV
  largest +-kappa difference, |kappa|=2: 5.7e-11 keV
  captured fraction, spurious level: 0.00058
  captured fraction, 2p1/2 level: 0.994605
Equal small space plus one missing function, lowest two (keV):
  -8.15837  -3.59682
Balanced small space, kappa=+1, lowest two levels (keV):
  -8.158361  -3.596530
  2p1/2 minus Dirac formula: 0.0070 eV
  3p1/2 minus Dirac formula: 0.0967 eV
Speed of light 20 times larger, kappa=+1, lowest level:
  equal spaces: -31.34992 keV   balanced: -7.83762 keV
  nonrelativistic 1s: -31.34752 keV   2p: -7.83688 keV
Kinetic term of balanced 2p1/2 (keV):
  lower bound 8.510240  basis 8.571112  unrestricted 8.571117
Grid: 500 points, spacing 0.05512 pm
Central differences, kappa=+1, lowest three levels (keV):
  -32.37297  -8.16240  -8.16043
  neighbour correlation of lowest P: -0.99857
Staggered grid, kappa=+1, lowest level: -8.15727 keV
Screened potential, screening length 11.0245 pm:
  central, kappa=+1 lowest: -26.52789 keV
  central, kappa=-1 lowest: -26.52789 keV
  staggered, kappa=+1 lowest: -3.17296 keV
  staggered, kappa=-1 lowest: -26.53838 keV
all tests passed
```
